The Pake doublet of a Si–H pair: which way the spectrum moves, and how far

The question. A ²⁹Si nucleus is bonded to a proton in a model of a hydrogen-passivated dangling bond in silicon, and the ²⁹Si resonance is observed. How does the spectrum respond if the bond is stretched, tilted or set in motion, if the field is doubled, or if a nucleus is exchanged?

On the premises. Two spins 1/2, the observed S and its partner I, are point dipoles a fixed distance r apart. The unit vector n along the bond makes an angle θ with the field B, which defines z. Other spins, chemical shifts, electron-mediated coupling and relaxation are left out of the model. The thermal energy far exceeds the Zeeman energies, so the two lines of a doublet have equal weight. Spin operators are dimensionless and energies are written as angular frequencies. With signed gyromagnetic ratios, ω_I = −γ_I B and ω_S = −γ_S B,

H = ω_I I_z + ω_S S_z + d[I·S − 3(I·n)(S·n)],  d = μ₀γ_Iγ_Sħ/(4πr³).  (1)

On the truncation. Terms that change the total z component of spin connect levels separated by |ω_I|, |ω_S| or |ω_I + ω_S|. We take |d| much smaller than all three and work to first order, where these terms drop out. In what remains, I_zS_z has the coefficient d(1 − 3cos²θ), and I_xS_x + I_yS_y has d(1 − (3/2)sin²θ), which is −1/2 times the first. Hence

H = ω_I I_z + ω_S S_z + b[2I_zS_z − (I_xS_x + I_yS_y)],  b = (d/2)(1 − 3cos²θ).  (2)

The states ↑↑ and ↓↓ lie at ±(ω_I + ω_S)/2 + b/2. The states ↑↓ and ↓↑ have diagonal elements −b/2 ± Δ/2, with Δ = ω_I − ω_S. The transverse "flip-flop" term joins them with the element −b/2, giving the levels

−b/2 ± (1/2)√(Δ² + b²).  (3)

On 1/2 versus 3/4. For an unlike pair, |Δ| ≫ |b|, the flip-flop term has no first-order effect. Spin S turns over while its partner keeps m = ±1/2, so the lines lie at ω_S + 2bm = ω_S ± b.

For a like pair, Δ = 0, the two middle states mix completely. The symmetric combination lies at −b and the antisymmetric one at 0. The radio-frequency field acts through I_x + S_x, which is symmetric under exchange and does not reach the antisymmetric state. The two steps ↑↑, symmetric state, ↓↓ then give ω_S ± 3b/2. In both cases the offsets from the Larmor frequency are

δω = ±κd(3cos²θ − 1),  κ = 1/2 (unlike), κ = 3/4 (like).  (4)

On the powder shape. For randomly directed bonds, u = |cos θ| is uniform between 0 and 1. Put x = δω/(κ|d|). One line sits at x = 3u² − 1, so its density is the derivative of u = √((1 + x)/3):

p(x) = 1/(2√(3(1 + x))) for −1 < x ≤ 2, and zero elsewhere.

The other line supplies the mirror image, and the spectrum of unit area is

g(x) = [p(x) + p(−x)]/2.  (5)

It has inverse-square-root horns at x = ±1, from bonds perpendicular to the field, and steps of height 1/12 at x = ±2, from bonds along it. The frequency is stationary in θ at both orientations, but the solid-angle weight sin θ vanishes along the field and removes the divergence there.

In angular frequency the horns are 3|d|/2 apart for a like pair and |d| apart for an unlike pair; the steps are 3|d| and 2|d| apart. In ordinary frequency the horn separation is

W = κ|d|/π ∝ κ|γ_Iγ_S|/r³,  (6)

and the step separation is 2W.

On the starting point. Assume γ/2π = 42.6 MHz/T for ¹H, γ/2π = −8.5 MHz/T for ²⁹Si, and r = 0.15 nm. All results below belong to this model. Then d/2π = −7.11 kHz, the horns are W = 7.11 kHz apart, and the steps 14.2 kHz. At B = 7 T the smallest of the level separations required to be large is |ω_S|, and |d/ω_S| = 1.19 × 10⁻⁴.

Change 1: the bond is stretched by 2 %.

Reasoning. The partner's field falls as r⁻³, so the pattern narrows by about three times the relative stretch, 6 %. Since r⁻³ is convex, the true fall is somewhat smaller. The area is fixed, so the pattern also grows taller.

Calculation. Equation (6) gives W = 6.70 kHz, a fall of 5.77 %. The intensity per unit frequency at the steps rises by 6.12 %.

Change 2: the field is doubled.

Reasoning. The partner's moment is fixed by its spin state, and B does not appear in (4). The splitting in hertz should stay the same, and its ratio to the Larmor frequency should halve.

Calculation. The horn separation goes from 119 to 59.7 parts per million of the ²⁹Si frequency. Diagonalising the untruncated Hamiltonian (1) at θ = 30° gives a doublet splitting of 8.886 kHz at 7 T and 8.886 kHz at 14 T. Both agree with (4) to better than one part in a million.

Change 3: aligned bonds are tilted from θ = 0 to 30°.

Reasoning. Parallel bonds give a single doublet, of splitting |d(3cos²θ − 1)|/2π. Because 3cos²θ − 1 = 2 − 3sin²θ, the splitting is largest along the field and a tilt of either sign lowers it. The relative fall is (3/2)sin²θ, or roughly (3/2)θ² with θ in radians, which suggests 41 %.

Calculation. The splitting goes from 14.2 to 8.89 kHz, a fall of 37.5 %. On further tilting the lines merge at cos²θ = 1/3, that is at 54.7°, and reopen to half the initial splitting at θ = π/2. Turning a powder changes nothing, since its distribution of u stays uniform.

Change 4: each bond circles on a cone.

Let the bond move uniformly round an axis, at an assumed half-angle β = 10° and at a rate much greater than |d|, so that (4) is replaced by its average over the circuit.

Reasoning. If the axis lies along the field, θ = β throughout. By Change 3 the outer steps should move inward by about (3/2)β², or 4.6 %.

Calculation. For an axis at angle Θ to the field and an azimuth φ on the cone, cos θ = cos Θ cos β + sin Θ sin β cos φ. The mean of cos²θ is cos²Θ cos²β + (1/2)sin²Θ sin²β, so

⟨3cos²θ − 1⟩ = f·(3cos²Θ − 1),  f = (3cos²β − 1)/2.

Randomly directed axes therefore give the shape (5) with d replaced by fd. Here f = 0.955 and W = 6.79 kHz, a fall of 4.52 %. The shape cannot distinguish this motion from a stretch: read as rigid, the bond would appear 1.55 % too long.

Change 5: ²⁹Si is replaced by ¹³C.

For the observed carbon assume γ/2π = 10.7 MHz/T and a C–H distance of 0.11 nm.

Reasoning. The sign of d reverses. This exchanges the two signs in (4) and leaves the set of lines as it was, so the spectrum does not reveal the sign. The larger |γ| contributes a factor of about 5/4 and the shorter bond about 5/2. The pattern should widen about threefold.

Calculation. The factors are 1.26 and 2.54. Now d/2π = +22.7 kHz and W = 22.7 kHz, which is 3.19 times the starting value.

Change 6: ²⁹Si is replaced by a second proton.

Assume a proton–proton distance of 0.24 nm, as a model of an SiH₂ group with a spinless silicon nucleus, and observe the protons.

Reasoning. The larger |γ| widens the pattern about fivefold and the greater distance narrows it about fourfold. The pair is now alike, so the flip-flop term raises κ by the factor 3/2. The net effect should be a widening by nearly a factor of 2.

Calculation. The three factors are 5.01, 0.244 and 3/2, with product 1.84. The coupling is d/2π = 8.70 kHz, the horns are 13.0 kHz apart and the steps 26.1 kHz. Reading this spectrum with the unlike value κ = 1/2 would overestimate d by the factor 3/2 and so multiply the inferred distance by ∛(2/3), making it 12.6 % too short.